**Surface pole of a semi-infinite dimerized chain**

The program tests the surface Green's function \(g(z)\) of a chain with first bond \(v\) and second bond \(w\), which has a zero-energy pole of weight \(1-(v/w)^2\) for \(v<w\) and none for \(v\ge w\). It asserts that the closed form and the complex-band form agree with directly solved resolvents of long finite chains. Diagonalization confirms the number of gap states and their first-site weight at five ratios \(v/w\), and quadrature confirms that the bands carry the remaining weight. For \(v=2.15\) eV and \(w=2.85\) eV the output gives a pole weight of 0.431 and an amplitude decay length of 0.869 nm. Further assertions cover the decay inside the gap, the splitting in a finite chain, and the shifts due to an end-site energy and second-neighbour hopping. The output also sizes on-site repulsion to first order, at 1.10 eV for an assumed \(U=4\) eV. A scan of trial bond patterns lowers the energy by 0.62 eV with the domain wall at the far limit of the scan, so the quoted pole weight applies to a fixed bond pattern.

## Program and output

```python
# Surface Green's function of a semi-infinite dimerized chain.
# Sites 1,2,3,...; zero site energies; hoppings v, w, v, w, ... from the surface.
# Result under test: g(z) = <1|(z-H)^-1|1>
#   = [z^2 + w^2 - v^2 - R(z)] / (2 z w^2),  R^2 = (z^2-(v+w)^2)(z^2-(v-w)^2),
# has a pole at z = 0, of weight 1-(v/w)^2, if and only if v < w.
# lam = factor by which the decaying solution changes per two-site cell.
# Energies are in eV in the example; lengths in nm.
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq


def bonds(v, w, n_sites):
    return np.where(np.arange(n_sites - 1) % 2 == 0, v, w).astype(float)


def resolvent_column(v, w, z, n_sites):
    """First column of (z-H)^-1 for a long finite chain, by direct solution."""
    t = bonds(v, w, n_sites)
    band = np.zeros((3, n_sites), complex)
    band[0, 1:] = -t
    band[1] = z
    band[2, :-1] = -t
    source = np.zeros(n_sites, complex)
    source[0] = 1
    return solve_banded((1, 1), band, source)


def g_closed(v, w, z):
    z = complex(z)
    a, b = v + w, abs(v - w)
    root = np.sqrt(z - a) * np.sqrt(z + a) * np.sqrt(z - b) * np.sqrt(z + b)
    return (z * z + w * w - v * v - root) / (2 * z * w * w)


def decaying_factor(v, w, z):
    s = (z * z - v * v - w * w) / (v * w)
    roots = np.roots([1, -s, 1])
    return roots[np.argmin(abs(roots))]


def band_density(v, w, energy):
    a, b = v + w, abs(v - w)
    inside = (a**2 - energy**2) * (energy**2 - b**2)
    return np.sqrt(max(inside, 0.0)) / (2 * np.pi * abs(energy) * w * w)


def band_weight(v, w):
    a, b = v + w, abs(v - w)
    mid, half = (a + b) / 2, (a - b) / 2

    def integrand(theta):
        return band_density(v, w, mid - half * np.cos(theta)) * half * np.sin(theta)
    return 2 * quad(integrand, 0, np.pi, epsabs=1e-11, limit=200)[0]


# Closed form and complex-band form against direct resolvents.
worst = 0.0
for v, w in [(0.6, 1.0), (1.0, 0.6), (1.0, 1.0), (2.15, 2.85)]:
    for z in [0.05j, 0.3 + 0.05j, -0.9 + 0.05j, 1.5 + 0.05j, 6 + 0.1j]:
        direct = resolvent_column(v, w, z, 6000)[0]
        lam = decaying_factor(v, w, z)
        from_bands = z * lam / (w * (w * lam + v))
        worst = max(worst, abs(direct - g_closed(v, w, z)), abs(direct - from_bands))
assert worst < 1e-8

# Gap states: number, energy and first-site weight from diagonalization.
# A long enough even chain has two equal ends, hence two gap states when v < w
# (for N two-site cells the pair lies in the gap only if v/w < N/(N+1)).
print("v/w  gap states  first-site weight  band weight")
for ratio in [0.3, 0.6, 0.8, 1.25, 2.0]:
    energies, states = eigh_tridiagonal(np.zeros(240), bonds(ratio, 1.0, 240))
    outside = (abs(energies) < abs(1 - ratio) - 1e-9) | (abs(energies) > 1 + ratio + 1e-9)
    weight = np.sum(states[0, outside] ** 2)
    in_bands = band_weight(ratio, 1.0)
    if ratio < 1:
        assert outside.sum() == 2 and np.max(abs(energies[outside])) < 1e-8
        assert abs(weight - (1 - ratio**2)) < 1e-8
    else:
        assert outside.sum() == 0
    assert abs(weight + in_bands - 1) < 1e-7
    print(f"{ratio:.2f}  {outside.sum()}  {weight:.6f}  {in_bands:.6f}")

# Equal bonds: no pole, finite limit -i/w.
eta_equal = 0.01
g_equal = resolvent_column(1.0, 1.0, 1j * eta_equal, 8000)[0]
assert abs(g_equal + 1j) < eta_equal
assert abs(band_weight(1.0, 1.0) - 1) < 1e-7
print(f"v=w=1: g(0.01i) = {g_equal.imag:.5f} i")

# Worked example: rough values in the regime of trans-polyacetylene.
v, w, cell = 2.15, 2.85, 0.245
r = v / w
gap = 2 * abs(w - v)
pole_weight = 1 - r * r
decay_length = cell / np.log(w / v)
print(f"v = {v} eV, w = {w} eV, cell = {cell} nm")
print(f"v/w = {r:.5f}")
print(f"inner, outer band edge = {w - v:.3f}, {w + v:.3f} eV")
print(f"full gap = {gap:.3f} eV")
print(f"pole weight 1-(v/w)^2 = {pole_weight:.5f}")
print(f"band weight by quadrature = {band_weight(v, w):.5f}")
print(f"amplitude decay length = {decay_length:.4f} nm")
print("eta (eV), z*g at z=i*eta: weak bond first, strong bond first")
for eta in [0.3, 0.1, 0.01, 0.0001]:
    weak_first = 1j * eta * resolvent_column(v, w, 1j * eta, 2000)[0]
    strong_first = 1j * eta * resolvent_column(w, v, 1j * eta, 2000)[0]
    print(f"{eta:.4f}  {weak_first.real:.6f}  {strong_first.real:.3e}")
assert abs(weak_first - pole_weight) < 1e-6 and abs(strong_first) < 1e-6
slope = resolvent_column(w, v, 1e-3j, 2000)[0] / 1e-3j
assert abs(slope + 1 / (w * w - v * v)) < 1e-5
print(f"strong bond first: g/z near 0 = {slope.real:.5f} eV^-2")

# Decay inside the gap follows the complex band.
for energy in [0.0001, 0.3]:
    column = resolvent_column(v, w, energy, 1000)
    lam = decaying_factor(v, w, energy)
    assert abs(column[2] / column[0] - lam) < 1e-7
    assert abs(column[12] / column[10] - lam) < 1e-7
    print(f"E = {energy:.4f} eV: lam = {lam.real:.5f}")
sample = 2.0
density = band_density(v, w, sample)
assert abs(density + g_closed(v, w, sample + 1e-9j).imag / np.pi) < 1e-7
print(f"band density at {sample} eV = {density:.5f} per eV")

# Neglected effect: second end of a finite chain.
cells = 20
energies = eigh_tridiagonal(np.zeros(2 * cells), bonds(v, w, 2 * cells), eigvals_only=True)
split = np.min(abs(energies))
split_formula = w * pole_weight * r**cells
assert abs(split / split_formula - 1) < 0.02
print(f"{cells} cells ({cells * cell:.2f} nm): E = +-{1e3 * split:.3f} meV")
print(f"  from overlap formula: {1e3 * split_formula:.3f} meV")

# Neglected effect: energy u of the end site.
u = 0.5
shifted = brentq(lambda x: 1 - u * g_closed(v, w, x).real, 1e-6, w - v - 1e-9)
n_odd = 301
hamiltonian = np.diag(bonds(v, w, n_odd), 1)
hamiltonian = hamiltonian + hamiltonian.T
with_end = hamiltonian.copy()
with_end[0, 0] = u
energies, states = np.linalg.eigh(with_end)
assert abs(energies[np.argmax(states[0] ** 2)] - shifted) < 1e-7
print(f"end-site energy {u} eV: pole moves to {shifted:.4f} eV")
print(f"  first order u*weight = {u * pole_weight:.4f} eV")

# Neglected effect: second-neighbour hopping t2 (gap middle moves to -2*t2).
t2 = 0.1
second = np.diag(np.full(n_odd - 2, t2), 2)
energies, states = np.linalg.eigh(hamiltonian + second + second.T)
end_energy = energies[np.argmax(states[0] ** 2)]
assert abs(end_energy + 2 * t2 * r) < 0.01
print(f"t2 = {t2} eV: end state {end_energy + 2 * t2:.4f} eV from gap middle")

# Neglected effect: on-site repulsion U in the singly occupied end state.
repulsion = 4.0
energies, states = np.linalg.eigh(hamiltonian)
zero_mode = states[:, np.argmin(abs(energies))]
participation = np.sum(zero_mode**4)
assert abs(participation - (1 - r * r) / (1 + r * r)) < 1e-8
print(f"sum of |psi|^4 = {participation:.4f}")
print(f"U = {repulsion} eV: first-order splitting {repulsion * participation:.3f} eV")
print(f"thermal energy at 300 K = {1e3 * k_boltzmann * 300 / e_charge:.2f} meV")

# Neglected effect: lattice relaxation. The elastic energy per bond is
# force*(t-t0) + stiffness*(t-t0)^2/2, fixed by stationarity of the bulk pattern.
t0, delta = (v + w) / 2, (w - v) / 2
k = 2 * np.pi * np.arange(4000) / 4000
modulus = abs(v + w * np.exp(1j * k))
order_v = 2 * np.mean((v + w * np.cos(k)) / modulus)
order_w = 2 * np.mean((w + v * np.cos(k)) / modulus)
force = (order_v + order_w) / 2
stiffness = (order_w - order_v) / (2 * delta)
n_relax = 161


def total_energy(t):
    levels = eigh_tridiagonal(np.zeros(n_relax), t, eigvals_only=True)
    half = n_relax // 2
    electrons = 2 * np.sum(levels[:half]) + levels[half]
    return electrons + np.sum(force * (t - t0) + stiffness * (t - t0) ** 2 / 2)


rigid = bonds(v, w, n_relax)
for bond in (80, 81):
    step = np.zeros(n_relax - 1)
    step[bond] = 1e-3
    assert abs(total_energy(rigid + step) - total_energy(rigid - step)) / 2e-3 < 1e-5

bond_index = np.arange(n_relax - 1)
sign = np.where(bond_index % 2 == 0, -1.0, 1.0)
rigid_energy = total_energy(rigid)
best = (0.0, None, None, rigid)
for width in (2.0, 4.0, 7.0, 10.0):
    for position in range(-30, 61):
        trial = t0 + delta * sign * np.tanh((bond_index - position) / width)
        change = total_energy(trial) - rigid_energy
        if change < best[0]:
            best = (change, position, width, trial)
levels, states = eigh_tridiagonal(np.zeros(n_relax), best[3])
relaxed_weight = states[0, np.argmin(abs(levels))] ** 2
print(f"elastic stiffness = {stiffness:.4f} per eV")
print(f"best trial wall: energy change {best[0]:.4f} eV")
print(f"  centre at bond index {best[1]} (scan -30 to 60), width {best[2]} bonds")
print(f"  first-site weight of zero mode = {relaxed_weight:.3e}")

print("checks complete")
```

Running it gives:

```
v/w  gap states  first-site weight  band weight
0.30  2  0.910000  0.090000
0.60  2  0.640000  0.360000
0.80  2  0.360000  0.640000
1.25  0  0.000000  1.000000
2.00  0  0.000000  1.000000
v=w=1: g(0.01i) = -0.99501 i
v = 2.15 eV, w = 2.85 eV, cell = 0.245 nm
v/w = 0.75439
inner, outer band edge = 0.700, 5.000 eV
full gap = 1.400 eV
pole weight 1-(v/w)^2 = 0.43090
band weight by quadrature = 0.56910
amplitude decay length = 0.8693 nm
eta (eV), z*g at z=i*eta: weak bond first, strong bond first
0.3000  0.444736  2.431e-02
0.1000  0.432517  2.838e-03
0.0100  0.430918  2.857e-05
0.0001  0.430902  2.857e-09
strong bond first: g/z near 0 = -0.28571 eV^-2
E = 0.0001 eV: lam = -0.75439
E = 0.3000 eV: lam = -0.77506
band density at 2.0 eV = 0.08411 per eV
20 cells (4.90 nm): E = +-4.377 meV
  from overlap formula: 4.376 meV
end-site energy 0.5 eV: pole moves to 0.2117 eV
  first order u*weight = 0.2155 eV
t2 = 0.1 eV: end state 0.0491 eV from gap middle
sum of |psi|^4 = 0.2746
U = 4.0 eV: first-order splitting 1.098 eV
thermal energy at 300 K = 25.85 meV
elastic stiffness = 1.2135 per eV
best trial wall: energy change -0.6223 eV
  centre at bond index 60 (scan -30 to 60), width 7.0 bonds
  first-site weight of zero mode = 2.207e-08
checks complete
```
